# One-loop QED form factors at timelike momentum: cut, Coulomb phase, threshold: a program that tests the result

```python
"""One-loop QED form factors of the electron at timelike q^2.

Result under test (electron mass m = 1, photon mass lam -> 0, s = q^2 + i0,
beta = sqrt(1 - 4/s), p = sqrt(s)*beta/2, alpha = fine-structure constant):
  Im F1 = alpha/(4 beta) [(1+beta^2) ln(4p^2/lam^2) - (1+2 beta^2)]
  Im F2 = alpha (1-beta^2)/(4 beta)
  Re F1 - 1 -> pi alpha/(4 beta) - 3 alpha/(2 pi) near threshold.
All functions return the one-loop parts divided by alpha.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.special import spence

alpha = constants.fine_structure
mass_mev = constants.physical_constants[
    "electron mass energy equivalent in MeV"][0]
pi = np.pi


def closed_form(s, lam):
    """Derived formulas for (F1 - 1)/alpha and F2/alpha, Im s >= 0."""
    b = np.sqrt(1 - 4 / complex(s))
    x = (b - 1) / (b + 1)
    x = complex(x.real, abs(x.imag))  # upper side of the cut
    ell = np.log(x)
    dilog = spence(1 + x)  # scipy convention: Li2(z) = spence(1-z)
    g = 2 * ell * np.log(1 + x) + 2 * dilog - ell**2 / 2 + pi**2 / 6
    log_ir = -2 * np.log(lam)
    f1 = ((1 + b*b) / b * (g + ell * log_ir)
          - (1 + 2*b*b) / b * ell + 2 * log_ir - 4) / (4 * pi)
    f2 = (1 - b*b) * ell / b / (4 * pi)
    return f1, f2


def cut_formula(beta, lam):
    """Derived imaginary parts divided by alpha."""
    log_ir = np.log(4 * beta**2 / (1 - beta**2) / lam**2)
    im1 = ((1 + beta**2) * log_ir - 1 - 2 * beta**2) / (4 * beta)
    return im1, (1 - beta**2) / (4 * beta)


def gauss(a, b, n):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (nodes + 1) / 2, weights * (b - a) / 2


def feynman_plane(s, lam):
    """Two-dimensional Feynman-parameter integral at finite photon mass."""
    u, wu = gauss(0, 1, 80)
    y, wy = gauss(0, np.log(1 + 1 / lam), 180)
    w = (lam * np.expm1(y))[:, None]
    measure = (wy * lam * np.exp(y))[:, None] * wu[None, :] * w
    uu = (u * (1 - u))[None, :]
    den0 = w**2 + lam**2 * (1 - w)
    den = den0 - s * w**2 * uu + 0j
    num0 = -2 + 2 * w + w**2
    num = (1 - w + w**2 * uu) * s + num0
    f1 = np.log(den0) - np.log(den) + num / den - num0 / den0
    f2 = 2 * w * (1 - w) / den
    return np.sum(measure * f1) / (2*pi), np.sum(measure * f2) / (2*pi)


def feynman_on_cut(beta, lam):
    """Feynman integral for lam -> 0 on the cut, contour set by s + i0."""
    s = 4 / (1 - beta**2)
    corners = [0, beta * (1 - 1j), np.sqrt(beta) - 1j * beta, 1]
    f1 = f2 = 0
    for start, end in zip(corners[:-1], corners[1:]):
        v, weight = gauss(start, end, 240)
        d = s * (v**2 - beta**2) / 4
        log_d = np.log(1j * d) - 1j * pi / 2  # lower half plane
        uu = (1 - v**2) / 4
        part = (-log_d / 2 + (s - 2) * (log_d - 2*np.log(lam)) / (2*d)
                + (2 - s) / d + (1 + s * uu) / (2 * d))
        f1 += np.sum(weight * part)
        f2 += np.sum(weight / d)
    f1 += -2 * np.log(lam) - 2.5
    return f1 / (2 * pi), f2 / (2 * pi)


# Dirac matrices and the two-particle cut, integrated over angles
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
one = np.eye(4)
gam = [np.kron(pauli[2], np.eye(2))]
gam += [np.kron(1j * pauli[1], sig) for sig in pauli]
metric = [1, -1, -1, -1]


def slash(a):
    return sum(metric[i] * a[i] * gam[i] for i in range(4))


def dirac_cut_error(beta, lam):
    energy = 1 / np.sqrt(1 - beta**2)
    p = beta * energy
    p1 = np.array([energy, 0, 0, p])
    p2 = np.array([energy, 0, 0, -p])
    a = lam**2 / (2 * p**2)
    ys, ws = gauss(0, np.log(1 + 2 / a), 80)
    cut = [np.zeros((4, 4), complex) for _ in range(4)]
    for y, weight in zip(ys, ws):
        c = 1 - a * np.expm1(y)
        sine = np.sqrt(max(0.0, 1 - c * c))
        dc = weight * a * np.exp(y)
        for phi in 2 * pi * np.arange(6) / 6:
            k = np.array([energy, p * sine * np.cos(phi),
                          p * sine * np.sin(phi), p * c])
            kbar = np.array([energy, *(-k[1:])])
            t = -2 * p**2 * (1 - c)
            factor = beta / (16*pi) * dc * 2*pi / 6 / (t - lam**2)
            left, right = slash(k) + one, one - slash(kbar)
            for mu in range(4):
                mid = left @ gam[mu] @ right
                for nu in range(4):
                    cut[mu] += (factor * metric[nu]
                                * gam[nu] @ mid @ gam[nu])
    im1, im2 = cut_formula(beta, lam)
    qs = slash(p1 + p2)
    error = scale = 0
    for mu in range(4):
        i_sigma_q = -(gam[mu] @ qs - qs @ gam[mu]) / 2
        target = im1 * gam[mu] + im2 * i_sigma_q / 2
        lhs = (slash(p1) + one) @ cut[mu] @ (slash(p2) - one)
        rhs = (slash(p1) + one) @ target @ (slash(p2) - one)
        error = max(error, np.abs(lhs - rhs).max())
        scale = max(scale, np.abs(rhs).max())
    return error / scale


dirac_error = max(dirac_cut_error(b, 1e-3) for b in (0.3, 0.6))
# neglected terms are of order (lam/p)^2 times a logarithm
assert dirac_error < 1e-4

# Full functions away from the cut; neglected terms are of order lam
plane_error = 0
for s_test in (-5.0, 2.0, 5 + 3j):
    direct = feynman_plane(s_test, 1e-5)
    formula = closed_form(s_test, 1e-5)
    plane_error = max(plane_error, abs(direct[0] - formula[0]),
                      abs(direct[1] - formula[1]))
assert plane_error < 5e-4

# Functions on the cut, and their imaginary parts
lam = 1e-6
contour_error = 0
for b in (0.02, 0.1, 0.5, 0.8):
    direct = feynman_on_cut(b, lam)
    formula = closed_form(4 / (1 - b*b), lam)
    imag = cut_formula(b, lam)
    for i in range(2):
        contour_error = max(contour_error, abs(direct[i] - formula[i]),
                            abs(direct[i].imag - imag[i]))
assert contour_error < 1e-7

# Dispersion integrals, written in the variable beta
q2 = -5.0
disp1 = q2 / pi * quad(lambda b: cut_formula(b, lam)[0] * 2 * b
                       / (4 - q2 * (1 - b*b)), 0, 1, limit=200)[0]
disp2 = quad(lambda b: cut_formula(b, lam)[1] * 8 * b / (1 - b*b)
             / (4 - q2 * (1 - b*b)), 0, 1, limit=200)[0] / pi
space1, space2 = closed_form(q2, lam)
assert abs(disp1 - space1) < 1e-6 and abs(disp2 - space2) < 1e-6

# Threshold limit from the Feynman integral; next terms are of order beta
b_small = 0.005
near1, near2 = feynman_on_cut(b_small, lam)
remainder1 = near1.real - pi / (4 * b_small)
assert abs(remainder1 + 3 / (2 * pi)) < 0.01
assert abs(near2.real + 1 / (2 * pi)) < 0.001


def yukawa(g, mu):
    """Contact density ratio and s-wave phase; momentum is set to 1,
    g = alpha/beta is the coupling, mu = lam/p the screening."""
    r0, r1 = 1e-5, 30 / mu
    sol = solve_ivp(
        lambda r, f: [f[1], -(1 + g * np.exp(-mu * r) / r) * f[0]],
        (r0, r1), [r0 - g * r0**2 / 2, 1 - g * r0],
        method="DOP853", rtol=1e-10, atol=1e-12)
    f, df = sol.y[:, -1]
    phase = np.angle(np.exp(1j * (np.arctan2(f, df) - r1)))
    return 1 / (f*f + df*df), phase


g, mu = 1e-3, 0.2
plus, minus = yukawa(g, mu), yukawa(-g, mu)
density_slope = (plus[0] - minus[0]) / (2 * g)
phase_slope = (plus[1] - minus[1]) / (2 * g)
density_born = np.arctan(2 / mu)
phase_born = np.log(1 + 4 / mu**2) / 4
assert abs(density_slope - density_born) < 1e-4
assert abs(phase_slope - phase_born) < 1e-4

# Worked example
beta = 0.1
s = 4 / (1 - beta**2)
p = np.sqrt(s) * beta / 2
f1, f2 = (alpha * f for f in closed_form(s, lam))
g1, g2 = (alpha * f for f in closed_form(s, lam / 10))
v_rel = 2 * beta / (1 + beta**2)
coulomb = alpha / v_rel * np.log(2 * p / lam)
print(f"alpha = {alpha:.9f} (dimensionless)")
print(f"electron mass m = {mass_mev:.6f} MeV")
print(f"example beta = {beta:.2f}; lambda/m = {lam:.1e}")
print(f"photon mass lambda = {lam * mass_mev * 1e6:.4f} eV")
print(f"s/m^2 = {s:.6f}; p/m = {p:.6f}")
print(f"pair energy sqrt(s) = {np.sqrt(s) * mass_mev:.6f} MeV")
print(f"relative speed v_rel = {v_rel:.6f} c")
print(f"alpha/beta = {alpha / beta:.6f}")
print(f"ln(2p/lambda) = {np.log(2 * p / lam):.6f}")
print(f"Re F1 - 1 = {f1.real:.8f}")
print(f"Im F1 = {f1.imag:.8f}")
print(f"Re F2 = {f2.real:.8f}")
print(f"Im F2 = {f2.imag:.8f}")
print(f"Coulomb phase = {coulomb:.8f} rad")
print(f"Im F1 minus Coulomb phase = {f1.imag - coulomb:.8f}")
print(f"Im(F1+F2) = {(f1 + f2).imag:.8f}")
print(f"pi alpha/(4 beta) = {pi * alpha / (4 * beta):.8f}")
print(f"-3 alpha/(2 pi) = {-3 * alpha / (2 * pi):.8f}")
print(f"-alpha/(2 pi) = {-alpha / (2 * pi):.8f}")
print("lambda reduced tenfold:")
print(f"  change of Re F1 = {(g1 - f1).real:.8f}")
print(f"  change of Im F1 = {(g1 - f1).imag:.8f}")
print("beta | Re F1-1 | pi alpha/(4 beta) | with -3 alpha/(2 pi)")
for b in (0.02, 0.05, 0.1, 0.3, 0.6):
    value = alpha * closed_form(4 / (1 - b*b), lam)[0].real
    lead = pi * alpha / (4 * b)
    print(f"{b:.2f} | {value:.6f} | {lead:.6f} | "
          f"{lead - 3 * alpha / (2 * pi):.6f}")
print("Checks (form factors divided by alpha):")
print(f"Dirac cut, largest relative error = {dirac_error:.1e}")
print(f"Feynman off cut, largest error = {plane_error:.1e}")
print(f"Feynman on cut, largest error = {contour_error:.1e}")
print(f"q^2/m^2 = {q2:.1f}: F1-1 closed = {space1.real:.6f}")
print(f"  F1-1 dispersion = {disp1:.6f}")
print(f"  F2 closed = {space2.real:.6f}; dispersion = {disp2:.6f}")
print(f"beta = {b_small}: Re F1-1 minus pi/(4 beta) = {remainder1:.5f}")
print(f"  limit -3/(2 pi) = {-3 / (2 * pi):.5f}")
print(f"Yukawa lambda/p = {mu}, coupling alpha/beta = {g}")
print(f"  density slope: ODE {density_slope:.6f}, "
      f"formula {density_born:.6f}")
print(f"  phase slope: ODE {phase_slope:.6f}, formula {phase_born:.6f}")
print("success")
```

Output:

```
alpha = 0.007297353 (dimensionless)
electron mass m = 0.510999 MeV
example beta = 0.10; lambda/m = 1.0e-06
photon mass lambda = 0.5110 eV
s/m^2 = 4.040404; p/m = 0.100504
pair energy sqrt(s) = 1.027147 MeV
relative speed v_rel = 0.198020 c
alpha/beta = 0.072974
ln(2p/lambda) = 12.211098
Re F1 - 1 = 0.05396605
Im F1 = 0.43139061
Re F2 = -0.00115365
Im F2 = 0.01806095
Coulomb phase = 0.44999886 rad
Im F1 minus Coulomb phase = -0.01860825
Im(F1+F2) = 0.44945156
pi alpha/(4 beta) = 0.05731327
-3 alpha/(2 pi) = -0.00348423
-alpha/(2 pi) = -0.00116141
lambda reduced tenfold:
  change of Re F1 = -0.00007160
  change of Im F1 = 0.08485401
beta | Re F1-1 | pi alpha/(4 beta) | with -3 alpha/(2 pi)
0.02 | 0.283179 | 0.286566 | 0.283082
0.05 | 0.111320 | 0.114627 | 0.111142
0.10 | 0.053966 | 0.057313 | 0.053829
0.30 | 0.013277 | 0.019104 | 0.015620
0.60 | -0.009193 | 0.009552 | 0.006068
Checks (form factors divided by alpha):
Dirac cut, largest relative error = 1.0e-06
Feynman off cut, largest error = 1.4e-05
Feynman on cut, largest error = 1.3e-11
q^2/m^2 = -5.0: F1-1 closed = -4.396800
  F1-1 dispersion = -4.396800
  F2 closed = 0.091336; dispersion = 0.091336
beta = 0.005: Re F1-1 minus pi/(4 beta) = -0.47369
  limit -3/(2 pi) = -0.47746
Yukawa lambda/p = 0.2, coupling alpha/beta = 0.001
  density slope: ODE 1.471128, formula 1.471128
  phase slope: ODE 1.153780, formula 1.153780
success
```
